# Electric field scale for collision-duration effects on GaAs electrons

## Problem

An electron in the Γ valley of GaAs moves in a uniform electric field and can emit longitudinal optical (LO) phonons of energy $\hbar\omega$. Take $1/\omega$ as the duration of a collision.

(a) At what field does the electron gain $\hbar\omega$ during this time, if it starts from rest, and if it starts at the emission threshold with its velocity along the force?

(b) Golden-rule rates assume that the energies of the initial and final states hold still during the collision. At what field does their difference change by $\hbar\omega$?

(c) Compute the first-order emission rate in the field and compare it with the field-independent golden-rule rate.

Use rough GaAs values: effective mass $m=0.067\,m_e$, $\hbar\omega=36$ meV, dielectric constants 12.9 (static) and 10.9 (high-frequency), and $T=300$ K. The band is parabolic and the phonon has no dispersion. Engineering units are used for results.

## Solution

### (a) Energy gained by the electron

Let $F$ be the magnitude of the field and $eF$ that of the force. For motion along the force, $\hbar\,dk/dt=eF$, so after $1/\omega$ the wavevector has grown by $eF/(\hbar\omega)$. Define

$$k_0=\sqrt{\frac{2m\omega}{\hbar}},\qquad F_0=\frac{\hbar\omega k_0}{e},\qquad \kappa=\frac{k}{k_0},\qquad \varphi=\frac{F}{F_0}.$$

Then $\hbar^2k_0^2/2m=\hbar\omega$, the electron energy is $\kappa^2\hbar\omega$, and the growth of $\kappa$ during $1/\omega$ is $\varphi$. The energy gain is

$$\Delta\varepsilon=\hbar\omega\left[(\kappa+\varphi)^2-\kappa^2\right]=\hbar\omega\,(2\kappa\varphi+\varphi^2).$$

Setting this to $\hbar\omega$ gives $\varphi^2+2\kappa\varphi-1=0$, whose positive root is

$$F=F_0\left(\sqrt{\kappa^2+1}-\kappa\right).$$

For GaAs, $1/\omega=18.3$ fs and $k_0=0.2516$ nm$^{-1}$. Hence

$$F_0=0.0360\ \mathrm{V}\times0.2516\ \mathrm{nm^{-1}}=9.06\times10^{-3}\ \mathrm{V/nm}=90.6\ \mathrm{kV/cm},$$

or $1.76\times10^{-5}$ atomic units. This is the answer for a start from rest. At threshold, $\kappa=1$ and the factor is $\sqrt2-1=0.414$, so the field is 37.5 kV/cm. An electron with the mean thermal energy, 38.8 meV, needs 36.5 kV/cm if it moves along the force.

### (b) The energy difference that matters

An energy gain alone doesn't disturb the golden rule, because the final state accelerates too. For emission of a phonon of wavevector $\mathbf q$, the final energy minus the initial energy is

$$D=\frac{\hbar^2|\mathbf k-\mathbf q|^2}{2m}+\hbar\omega-\frac{\hbar^2k^2}{2m}
=\hbar\omega+\frac{\hbar^2q^2}{2m}-\frac{\hbar^2\mathbf k\cdot\mathbf q}{m}.$$

With $\mathbf f$ the force and $\hbar\,d\mathbf k/dt=\mathbf f$,

$$\frac{dD}{dt}=-\frac{\hbar\,\mathbf f\cdot\mathbf q}{m}.$$

A phonon emitted at right angles to the force produces no sweep. At threshold the electron gives up all its momentum, so $q=k=k_0$. If it moves along the force, the magnitude of the sweep is $eFv_0$ per unit time, where $v_0=\hbar k_0/m=4.35\times10^5$ m/s. The change during $1/\omega$ equals $\hbar\omega$ at

$$F_1=\frac{\hbar\omega^2}{ev_0}.$$

Since $F_0/F_1=k_0v_0/\omega=\hbar k_0^2/(m\omega)=2$, this is

$$F_1=\frac{F_0}{2}=45.3\ \mathrm{kV/cm}.$$

It differs from the 37.5 kV/cm of part (a) because the term $\varphi^2$ is gained by both states and cancels.

The choice of $1/\omega$ as the duration is a convention. Close to threshold the field itself sets the duration $t$: the swept energy $eFv_0t$ becomes comparable with the energy resolution $\hbar/t$. Therefore $t=\sqrt{\hbar/(eFv_0)}$, and the threshold is smeared by about

$$\frac{\hbar}{t}=\sqrt{\hbar eFv_0}=\hbar\omega\sqrt{\frac{F}{F_1}},$$

where the last step uses $eF_1v_0=\hbar\omega^2$. The width is 12 meV at 5 kV/cm, 17 meV at 10 kV/cm and 36 meV at $F_1$. So $F_1$ is a scale, not a sharp limit, and the threshold region is affected well below it.

### (c) The emission rate in the field

**Setting up the rate.** From here on, time is in $1/\omega$, wavevector in $k_0$ and length in $1/k_0$. The electron obeys $d\boldsymbol\kappa/dt=\boldsymbol\varphi$, and $D/\hbar\omega=Q^2+1-2\mathbf Q\cdot\boldsymbol\kappa(t)$. The Fröhlich coupling in a volume $V$ is

$$|M_q|^2=(\hbar\omega)^2\frac{4\pi\alpha}{Vk_0q^2}.$$

Replacing the sum over phonons by $Vk_0^3(2\pi)^{-3}\int d^3Q$, the first-order emission probability is

$$P=\frac{\alpha}{2\pi^2}\int\frac{d^3Q}{Q^2}\,|A_{\mathbf Q}|^2,\qquad
A_{\mathbf Q}=\int dt\,\exp\left\{i\left[(Q^2+1)t-\mathbf Q\cdot\mathbf r(t)\right]\right\},$$

where $\mathbf r$ is the electron's path, $d\mathbf r/dt=2\boldsymbol\kappa$. The time derivative of $|A_{\mathbf Q}|^2$ pairs the present time with each time $s$ earlier:

$$\frac{d|A_{\mathbf Q}|^2}{dt}=2\,\mathrm{Re}\int ds\,e^{i[(Q^2+1)s-\mathbf Q\cdot\mathbf U]},\qquad \mathbf U=2\boldsymbol\kappa s-\boldsymbol\varphi s^2 .$$

Here $\boldsymbol\kappa$ is the present wavevector and $\mathbf U$ is the displacement during the last time $s$.

**Summing over phonons.** The angular integral gives

$$\int\frac{d^3Q}{Q^2}e^{isQ^2-i\mathbf Q\cdot\mathbf U}=\frac{4\pi}{U}K(U),\qquad K(U)=\int_0^\infty dQ\,e^{isQ^2}\frac{\sin QU}{Q}.$$

Differentiation removes the factor $1/Q$ and leaves a Gaussian integral:

$$\frac{dK}{dU}=\int_0^\infty dQ\,e^{isQ^2}\cos QU=\frac12\sqrt{\frac{\pi}{s}}\,e^{i\pi/4}e^{-iU^2/4s}.$$

Because $K(0)=0$, integration yields $K=\frac{\pi}{2}\,\mathrm{erf}\!\left(e^{i\pi/4}U/2\sqrt s\right)$. The prefactors combine to $(\alpha/2\pi^2)\cdot2\cdot4\pi\cdot\pi/2=2\alpha$. In ordinary units the rate of spontaneous emission is $2\alpha\omega J$, with

$$J=\mathrm{Re}\int_0^\infty ds\,\frac{e^{is}}{U}\,\mathrm{erf}\!\left(\frac{e^{i\pi/4}U}{2\sqrt s}\right).$$

With phonon occupation $N$, the emission rate in the field and the golden-rule emission rate are both multiplied by $N+1$, so their ratio doesn't change. The infinite upper limit assumes a long free flight before the present time; the oscillating integral is taken with vanishing damping. As a test of the sum over phonons, a flight of duration $4/\omega$ starting at $\kappa=1$ with $\varphi=0.5$ was treated in both ways. The explicit sum over phonon modes and the formula with memory both give $P/\alpha=5.144$.

**Zero field.** Now $U=2\kappa s$. Multiply $J$ by $\kappa$ and differentiate:

$$\frac{d(\kappa J)}{d\kappa}=\mathrm{Re}\,\frac{e^{i\pi/4}}{\sqrt\pi}\int_0^\infty\frac{ds}{\sqrt s}\,e^{i(1-\kappa^2)s}.$$

The integral is $\sqrt{\pi/|1-\kappa^2|}$ times $e^{i\pi/4}$ for $\kappa<1$ and times $e^{-i\pi/4}$ for $\kappa>1$. The real part is therefore zero below threshold and $1/\sqrt{\kappa^2-1}$ above it. Since $\kappa J=0$ at $\kappa=0$,

$$J=0\quad(\kappa<1),\qquad J=\frac{\operatorname{arccosh}\kappa}{\kappa}\quad(\kappa>1).$$

This is the golden-rule result.

**Weak field at threshold.** Set $\kappa=1$, where the golden rule gives zero. The field acts at long times, so use $\mathrm{erf}\,z\simeq1-e^{-z^2}/(\sqrt\pi z)$. The slowly varying phase comes from the second term:

$$s-\frac{U^2}{4s}=s\left[1-\left(1\mp\frac{\varphi s}{2}\right)^2\right]=\pm\varphi s^2-\frac{\varphi^2s^3}{4}.$$

The upper sign is for motion along the force, the lower for motion against it. The important times are $s\sim\varphi^{-1/2}$, for which the cubic term is of order $\sqrt\varphi$ and is dropped. To the same order $U=2s$ in the prefactor. Subtracting the zero-field integral, whose value is zero, leaves

$$J\simeq-\frac{1}{2\sqrt\pi}\,\mathrm{Re}\,e^{-i\pi/4}\int_0^\infty\frac{ds}{s^{3/2}}\left(e^{\pm i\varphi s^2}-1\right).$$

With $v=s^2$ the integral becomes $\frac12\int_0^\infty dv\,v^{-5/4}(e^{\pm i\varphi v}-1)=\frac12\Gamma(-\tfrac14)\,\varphi^{1/4}e^{\mp i\pi/8}$. Since $\Gamma(-\tfrac14)$ is negative,

$$J\simeq\frac{|\Gamma(-1/4)|}{4\sqrt\pi}\,\varphi^{1/4}\times
\begin{cases}\cos(3\pi/8)&\text{along}\\ \cos(\pi/8)&\text{against}\end{cases}
=\begin{cases}0.265\,\varphi^{1/4}\\0.639\,\varphi^{1/4}\end{cases}$$

Direct integration at $\varphi=10^{-4}$ and $4\times10^{-4}$ agrees with both laws within 4% of their values. The small exponent means that even a weak field opens emission at threshold. The rate is larger against the force because that electron had more energy a moment ago.

## Cases

The table gives $J$ as "along / against" the force. The energy $E=\kappa^2\hbar\omega$ is that at the present time.

| $E/\hbar\omega$ | golden rule | 5 kV/cm | 10 kV/cm | 45.3 kV/cm |
|---|---|---|---|---|
| 0.5 | 0 | −0.025 / −0.172 | 0.119 / −0.057 | 0.016 / 0.372 |
| 1 | 0 | 0.161 / 0.317 | 0.045 / 0.379 | 0.358 / 0.543 |
| 2 | 0.623 | 0.700 / 0.625 | 0.573 / 0.627 | 0.521 / 0.648 |
| 4 | 0.658 | 0.625 / 0.658 | 0.632 / 0.658 | 0.474 / 0.658 |

At $F_1$ and without damping, an electron moving along the force has a rate 16% below the golden-rule value at $E=2\hbar\omega$ and 28% below it at $4\hbar\omega$. Against the force the changes are 4% and less than 1%. At threshold the golden rule gives zero, while the field gives a rate comparable with those well above threshold.

**Negative entries and irregular variation.** $J$ is the time derivative of a first-order probability. It may be negative for a while, when amplitude built up earlier interferes destructively with the present contribution. The phase used above, for general $\kappa$, is

$$\theta=s(1-y^2),\qquad y=\kappa\mp\varphi s/2.$$

Setting $d\theta/ds=0$ gives, for both signs,

$$3y^2-2\kappa y-1=0 .$$

At such a time $s$ ago, emission of a phonon with $Q=|y|$ conserved energy, and that moment leaves a contribution now. The method of stationary phase gives

$$\delta J\simeq-\frac{1}{2\sqrt\pi\,y^2s^{3/2}}\sqrt{\frac{2\pi}{|\theta''|}}\,\cos\!\left(\theta-\frac\pi4+\sigma\frac\pi4\right),\qquad |\theta''|=\varphi\,|3y-\kappa|,$$

where $\sigma$ is the sign of $\theta''$.

Take $E=0.5\hbar\omega$, motion against the force, at 5 kV/cm, so that $\kappa=0.707$ and $\varphi=0.0552$. The equation gives $y=0.859$, hence $s=2(y-\kappa)/\varphi=5.5$, $\theta=1.44$, $|\theta''|=0.103$ and $\sigma=-1$. The result is $\delta J\simeq-0.23$, against the computed $-0.172$. Leading-order stationary phase thus accounts for the sign and the rough size of this entry. The electron was above threshold a short time ago, and the entry records that passage. At 10 kV/cm the stationary time is only $2.8/\omega$ ago, and the formula gives −0.30 against the computed −0.057. There it gives the sign but not the size.

Against the force, $y$ can't be less than $\kappa$, so no stationary time exists for $\kappa>1$. This fits the nearly constant "against" entries in the last two rows. Along the force there are two such times above threshold, one of them before the electron turned round. At threshold the latter lies at $y=-1/3$, $s=8/(3\varphi)$. At 10 kV/cm this is $24/\omega$, or about 440 fs, and the formula gives $\delta J\simeq-0.06$. The weak-field law alone would give 0.15 there, so this term has the sign of the drop to 0.045 and about half its size. The rest isn't assigned here: at this field $\sqrt\varphi=0.33$, and the corrections to the weak-field law are no longer small.

**Finite lifetime.** Such long memories need an uninterrupted flight. The coupling constant is $\alpha=0.072$, so $2\alpha\omega=7.83$ ps$^{-1}$. With phonon occupation 0.33 at 300 K, the golden-rule rate of emission and absorption together at $E=2\hbar\omega$ is 8.6 ps$^{-1}$, a lifetime of about 116 fs or $6.4/\omega$. Features that rest on longer memory would be weakened in reality. To gauge this, the integrand of $J$ was multiplied by $e^{-\gamma s}$ with $\gamma=0.157$, this total rate in units of $\omega$. At $E=2\hbar\omega$ and $F_1$ the values become 0.452 along and 0.643 against, compared with 0.620 without field. The reduction along the force thus survives at this energy. It amounts to 27% of the zero-field value, or about 24% if the damping follows the golden-rule rate at each earlier energy. At $E=4\hbar\omega$ little of it survives: the damped values are 0.647 along and 0.656 without field, about 1% apart. What remains depends on the damping: with $\gamma=0.10$ the reduction is 7%, and with the energy-dependent damping it is about 6%. The 28% found there without damping rests on interference with emission more than about $5/\omega$ earlier, before the electron turned round. The stationary time there is $8.9/\omega$, but its contribution is broad and the stationary-phase formula gives only its sign. The 1% left at $\gamma=0.157$ is a near cancellation of a positive part from recent times (about $+0.03$) and a negative part from the old ones (about $-0.04$); with $\gamma=0.25$ the rate along the force lies about 3% above the zero-field value.

At 5 and 10 kV/cm the same damping makes all entries of the table positive, but it is too strong for electrons at or below threshold. By the golden rule these can only absorb, and at threshold the rate is just $0.042\,\omega$. If the damping instead follows the golden-rule rate at each earlier energy, the entries against the force at $E=0.5\hbar\omega$ stay negative, at about −0.09 for 5 kV/cm and −0.01 for 10 kV/cm.

At threshold without any field, the damping $0.042$ gives $J=0.143$. With the field, the energy-dependent damping gives 0.149 and 0.140 along the force at 5 and 10 kV/cm, and 0.352 and 0.412 against it. At these fields the rate along the force is thus about what the lifetime alone would give, while the rate against it is clearly raised by the field.

**The low-field limit.** At $E=4\hbar\omega$ and $\varphi=0.01$, which is 0.9 kV/cm, the along and against rates each lie within 2% of the golden rule. Field-independent rates are then justified for this energy, though not in the immediate neighbourhood of the threshold.

## The estimate beside real GaAs

The mass, phonon energy and dielectric constants are rough typical values for GaAs. The assumption that real devices break most clearly is that electrons stay in the Γ valley. Transfer to the upper valleys sets in at a few kV/cm. At $F_1$, free flight from rest in the parabolic band reaches a rough L-valley offset of 0.29 eV in 104 fs and 64 nm; nonparabolicity lengthens the time to about 113 fs. For a rough L-valley mass of $0.2\,m_e$ and the same phonon energy, $F_1\propto\sqrt m$ rises from 45 to 78 kV/cm. A single mass hides the strong anisotropy of this valley: rough masses of $0.075\,m_e$ across its axis and $1.9\,m_e$ along it give 48 and 241 kV/cm. Nonparabolicity of the Γ band, estimated as 0.61 eV$^{-1}$ from a two-band model, raises the threshold gain field of part (a) from 37.5 to 39.3 kV/cm. Three further effects that were left out are small here:

- Avalanche breakdown is far off: $F_1$ is about 0.11 of a rough breakdown field of 400 kV/cm.
- A two-band estimate puts the band-to-band tunnelling factor at $F_1$ below $10^{-100}$.
- At an electron density of $10^{16}$ cm$^{-3}$, the ratio to the effective band density of states is 0.023, so degeneracy is weak.

The field scale is therefore tens of kV/cm, and there the use of field-independent golden-rule rates needs justification. This doesn't show that a drift velocity computed with them is wrong by 16% or 28%. With the dampings tried above, the 28% reduction shrinks to 7% or less, and the strongest of them turns it into an increase of about 3%. Part of the change at $2\hbar\omega$ may be retardation: emission is assigned to the present energy although it began at an earlier one. A drift velocity also averages over directions, energies, valleys and other scattering processes, which a first-order rate for one electron leaves out. The remaining computed values are in the numerical output.

## Numbers as computed

```
input: mass 0.067 m_e, phonon 36.0 meV, T 300 K
input: dielectric constants 12.9 static, 10.9 high-freq.
input: gap 1.42 eV, L offset 0.29 eV, L mass 0.2 m_e
phonon angular frequency w = 5.4694e+13 rad/s
collision duration 1/w = 18.28 fs
k0 = 0.2516 1/nm
threshold speed v0 = 4.3475e+05 m/s
distance v0/w = 7.949 nm
F0, gain from rest = 90.58 kV/cm
gain field from threshold = 37.52 kV/cm
F1, mismatch field = 45.29 kV/cm
F0 = 1.7615e-05 atomic units
mean thermal energy 3kT/2 = 38.78 meV
gain field at that energy = 36.54 kV/cm
threshold law coefficients: along 0.2646, against 0.6387
mode sum / memory formula: P/alpha = 5.14449 / 5.14451
emission factor J (rate = 2 alpha w J), energy in units of phonon energy
F = 5.00 kV/cm: phi = 0.0552, threshold width 12.0 meV
  E 0.5: golden 0.000, along -0.025, against -0.172, mean -0.099
  E 1.0: golden 0.000, along 0.161, against 0.317, mean 0.239
  E 2.0: golden 0.623, along 0.700, against 0.625, mean 0.662
  E 4.0: golden 0.658, along 0.625, against 0.658, mean 0.642
F = 10.00 kV/cm: phi = 0.1104, threshold width 16.9 meV
  E 0.5: golden 0.000, along 0.119, against -0.057, mean 0.031
  E 1.0: golden 0.000, along 0.045, against 0.379, mean 0.212
  E 2.0: golden 0.623, along 0.573, against 0.627, mean 0.600
  E 4.0: golden 0.658, along 0.632, against 0.658, mean 0.645
F = 45.29 kV/cm: phi = 0.5000, threshold width 36.0 meV
  E 0.5: golden 0.000, along 0.016, against 0.372, mean 0.194
  E 1.0: golden 0.000, along 0.358, against 0.543, mean 0.451
  E 2.0: golden 0.623, along 0.521, against 0.648, mean 0.585
  E 4.0: golden 0.658, along 0.474, against 0.658, mean 0.566
Froehlich coupling alpha = 0.0716
phonon occupation at 300 K = 0.3306
2 alpha w = 7.829 1/ps
golden total rate at E=2: 8.590 1/ps, over w: 0.1571
J at E=2 with lifetime damping: F1 along 0.452, against 0.643, no field 0.620
nonparabolicity = 0.613 1/eV
nonparabolic gain field from threshold = 39.32 kV/cm
free flight from rest to L offset at F1 = 103.8 fs
free-flight distance to L offset at F1 = 64.0 nm
F1 with the L-valley mass = 78.2 kV/cm
F1 / rough breakdown field (400 kV/cm) = 0.113
log10 of tunnelling factor at F1 = -169.0
density 1.0e+16 cm^-3 / band density of states 4.35e+17 cm^-3 = 0.0230
```
